**Steady Kalman gain for a random-walk etch rate**

For drift variance $Q$ per run and white reading-noise variance $R$, the steady gain is $K=[\sqrt{q^2+4q}-q]/2$, with $q=Q/R$. The program asserts this gain, the exponential weights and the updated variance $KR$ against a batch linear estimate at four values of $q$. It also compares the forecast variance with a general Riccati solver and the optimum with numerical minimization over fixed gains. Further assertions cover convergence from three starting variances, the two limiting expansions and the error sizes in a seeded simulation. For the dilute-HF example, with round model parameters, $q=0.125$ and $K=0.297$. The updated rate then has a standard deviation of 0.0154 nm/min, against 0.0283 nm/min for a single reading. The output also sizes temperature and timing scatter, a depletion trend, delayed metrology and reuse of one wafer, for which the noise is not white and the best fixed gain shifts to 0.354.

## Program and output

```python
"""
Steady Kalman gain for a random-walk etch rate observed with white noise.

Model:  rate[k] = rate[k-1] + drift[k],   reading[k] = rate[k] + noise[k]
Q = variance of drift per run, R = variance of reading noise, q = Q/R.
Result under test:  K = (sqrt(q^2 + 4 q) - q) / 2
Scaled forecast variance p = P/R; its steady value is K + q.
Updated error variance is K R; g denotes an arbitrary fixed gain.
Rates are in nm/min, thicknesses in nm, times in min.
"""
import numpy as np
from scipy import constants
from scipy.linalg import solve_discrete_are
from scipy.optimize import minimize_scalar
from scipy.signal import lfilter


def steady_gain(q):
    return 2.0 / (1.0 + np.sqrt(1.0 + 4.0 / q))


def batch_estimate(q, prior, n):
    """Best linear estimate of the last rate from n readings, with R = 1."""
    index = np.arange(n)
    rate_cov = prior + q * np.minimum.outer(index, index)
    weights = np.linalg.solve(rate_cov + np.eye(n), rate_cov[:, -1])
    variance = rate_cov[-1, -1] - rate_cov[-1] @ weights
    return weights[::-1], variance


def summed_variance(g, Q, R, reused_wafer=False):
    """Error variance of fixed gain g, summed over all past disturbances."""
    response = (1.0 - g) ** np.arange(4000)
    drift_part = Q * np.sum(((1.0 - g) * response) ** 2)
    if reused_wafer:
        # Each thickness reading enters two successive rates, opposite signs.
        reading_response = g * np.diff(np.concatenate(([0.0], response)))
        noise_part = 0.5 * R * np.sum(reading_response ** 2)
    else:
        noise_part = R * np.sum((g * response) ** 2)
    return drift_part + noise_part


def fixed_gain_variance(g, Q, R):
    return ((1 - g) ** 2 * Q + g ** 2 * R) / (g * (2 - g))


def iterate_forecast(q, start, n):
    values = [start]
    for _ in range(n):
        values.append(values[-1] / (1 + values[-1]) + q)
    return np.array(values)


# --- Gain, weights and variances against independent calculations ---
table_q = [0.01, 0.1, 1.0, 10.0]
table_gain = []
for q_test in table_q:
    K_test = steady_gain(q_test)
    weights, variance = batch_estimate(q_test, 5.0, 300)
    table_gain.append(weights[0])
    assert abs(weights[0] - K_test) < 1e-8
    assert np.allclose(weights[:20], K_test * (1 - K_test) ** np.arange(20),
                       rtol=0, atol=1e-8)
    assert abs(variance - K_test) < 1e-8
    one = np.array([[1.0]])
    riccati = solve_discrete_are(one, one, q_test * one, one)[0, 0]
    assert abs(riccati - (K_test + q_test)) < 1e-8
    best = minimize_scalar(lambda g: summed_variance(g, q_test, 1.0),
                           bounds=(0.01, 1.0), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(best.x - K_test) < 1e-5
    for g in (0.05, 0.3, 0.8, 1.0):
        assert np.isclose(summed_variance(g, q_test, 1.0),
                          fixed_gain_variance(g, q_test, 1.0), rtol=1e-10)
    for start in (0.0, 12.5, 1000.0):
        p = iterate_forecast(q_test, start, 2000)
        assert abs(p[-1] - riccati) < 1e-8
        u = (p[:4] - K_test - q_test) / (p[:4] + K_test)
        assert np.allclose(u[1:] / u[:-1], (1 - K_test) ** 2, rtol=1e-6)

# Without drift the gain falls toward zero as readings accumulate.
for n in (10, 40, 160):
    no_drift_weights, _ = batch_estimate(0.0, 2.0, n)
    assert abs(no_drift_weights[0] - 2.0 / (1 + 2.0 * n)) < 1e-10

# Limiting expansions against iterated gains, within the next-order size.
small, large = 0.04, 50.0
p_small = iterate_forecast(small, 1.0, 2000)[-1]
p_large = iterate_forecast(large, 1.0, 2000)[-1]
small_series = np.sqrt(small) - small / 2 + small ** 1.5 / 8
large_series = 1 - 1 / large + 2 / large ** 2
assert abs(p_small / (1 + p_small) - small_series) < small ** 2.5 / 100
assert abs(p_large / (1 + p_large) - large_series) < 6 / large ** 3

# --- Worked example: rough regime of thermal oxide in dilute HF ---
nominal_rate = 3.0
etch_time = 5.0
thickness_sd = 0.1
drift_sd = 0.01
prior_sd = 0.1
Q = drift_sd ** 2
R = 2 * (thickness_sd / etch_time) ** 2
q = Q / R
K = steady_gain(q)
update_sd = np.sqrt(K * R)
forecast_var = (K + q) * R
forecast_sd = np.sqrt(forecast_var)
last_only_sd = np.sqrt(fixed_gain_variance(1.0, Q, R) + Q)
p_start = iterate_forecast(q, prior_sd ** 2 / R, 100)
gains = p_start / (1 + p_start)
settled_run = 1 + np.flatnonzero(np.abs(gains / K - 1) > 0.01)[-1] + 1
for n in (1, 2, 3, 4):
    # The first readings' gains must agree with the batch solution.
    w_start, _ = batch_estimate(q, prior_sd ** 2 / R, n)
    assert abs(w_start[0] - gains[n - 1]) < 1e-10

reading_example = 3.06
updated_rate = nominal_rate + K * (reading_example - nominal_rate)
penalty_high = np.sqrt(summed_variance(steady_gain(4 * q), Q, R) / (K * R))
penalty_low = np.sqrt(summed_variance(steady_gain(q / 4), Q, R) / (K * R))

# --- Simulation: error sizes, innovation whiteness and delayed metrology ---
rng = np.random.default_rng(2718)
runs, discard, delay = 1_000_000, 500, 3
true_rate = np.cumsum(rng.normal(0, drift_sd, runs))
readings = true_rate + rng.normal(0, np.sqrt(R), runs)


def run_filter(g):
    estimate = lfilter([g], [1, -(1 - g)], readings)
    innovation = (readings[1:] - estimate[:-1])[discard:]
    lag_one = np.mean(innovation[1:] * innovation[:-1])
    return estimate, innovation, lag_one / np.mean(innovation ** 2)


estimate, innovation, corr_right = run_filter(K)
corr_low = run_filter(K / 2)[2]
corr_high = run_filter(2 * K)[2]
sim_update_sd = np.sqrt(np.mean((true_rate - estimate)[discard:] ** 2))
sim_forecast_sd = np.sqrt(np.mean(
    (true_rate[1:] - estimate[:-1])[discard:] ** 2))
delayed_error = true_rate[1 + delay:] - estimate[:-(1 + delay)]
sim_delay_var = np.mean(delayed_error[discard:] ** 2)
delay_var = forecast_var + delay * Q
# Tolerances exceed several standard errors of the finite simulation.
assert abs(sim_update_sd / update_sd - 1) < 0.01
assert abs(sim_forecast_sd / forecast_sd - 1) < 0.01
assert abs(np.mean(innovation ** 2) * (1 - K) / R - 1) < 0.01
assert abs(corr_right) < 0.006
assert corr_low > 0.02 and corr_high < -0.02
assert abs(sim_delay_var / delay_var - 1) < 0.02

# --- Sizes of neglected effects ---
temperature, temperature_sd, activation_eV = 298.15, 0.1, 0.3
boltzmann_eV = constants.k / constants.e
thermal_exponent = activation_eV / boltzmann_eV * (
    1 / temperature - 1 / (temperature + temperature_sd))
temperature_noise = nominal_rate * np.expm1(thermal_exponent)
timing_sd_s = 1.0
timing_noise = nominal_rate * timing_sd_s / (60 * etch_time)
R_extra = R + temperature_noise ** 2 + timing_noise ** 2
K_extra = steady_gain(Q / R_extra)

trend = -0.002
trend_rate, trend_estimate = 0.0, 0.0
for _ in range(500):
    trend_rate += trend
    trend_forecast_error = trend_rate - trend_estimate
    trend_estimate += K * trend_forecast_error
assert abs(trend_forecast_error - trend / K) < 1e-10

run_interval = 60.0
steps = 2000
end_minus_mean = np.sum((np.arange(steps) / steps) ** 2) / steps
assert abs(end_minus_mean - 1 / 3) < 1e-3
within_run_var = Q * etch_time / run_interval / 3

bath_runs = 50
bath_spread = drift_sd * np.sqrt(bath_runs)
R_time_change = (1 + bath_spread / nominal_rate) ** 2 - 1

reused_var = summed_variance(K, Q, R, True)
reused_formula = ((1 - K) ** 2 * Q / K + K ** 2 * R) / (2 - K)
assert np.isclose(reused_var, reused_formula, rtol=1e-10)
reused_best = minimize_scalar(lambda g: summed_variance(g, Q, R, True),
                              bounds=(0.01, 1.0), method="bounded",
                              options={"xatol": 1e-9})
assert reused_best.fun < reused_var
assert abs(reused_best.x - K) > 0.01

# --- Numbers for the text ---
for q_test, batch_gain in zip(table_q, table_gain):
    print(f"batch gain at q = {q_test:g}: {batch_gain:.5f}")
print(f"nominal rate: {nominal_rate:.3f} nm/min")
print(f"etch time: {etch_time:.1f} min")
print(f"thickness repeatability: {thickness_sd:.2f} nm")
print(f"drift sd per run: {drift_sd:.4f} nm/min")
print(f"reading noise sd: {np.sqrt(R):.5f} nm/min")
print(f"Q: {Q:.3e} (nm/min)^2")
print(f"R: {R:.3e} (nm/min)^2")
print(f"variance ratio q: {q:.4f}")
print(f"steady gain K: {K:.5f}")
print(f"variance contraction (1-K)^2: {(1 - K) ** 2:.4f}")
print(f"prior rate sd: {prior_sd:.3f} nm/min")
print("gains, runs 1 to 4:", " ".join(f"{g:.4f}" for g in gains[:4]))
print(f"first run with gain within 1% for good: {settled_run}")
print(f"example reading: {reading_example:.3f} nm/min")
print(f"example updated rate: {updated_rate:.4f} nm/min")
print(f"updated rate sd: {update_sd:.5f} nm/min")
print(f"updated rate sd: {10 * update_sd:.4f} angstrom/min")
print(f"simulated updated sd: {sim_update_sd:.5f} nm/min")
print(f"forecast rate sd: {forecast_sd:.5f} nm/min")
print(f"simulated forecast sd: {sim_forecast_sd:.5f} nm/min")
print(f"forecast depth sd: {etch_time * forecast_sd:.4f} nm")
print(f"depth sd, last reading only: {etch_time * last_only_sd:.4f} nm")
print(f"error factor, q guessed 4x high: {penalty_high:.4f}")
print(f"error factor, q guessed 4x low: {penalty_low:.4f}")
print(f"innovation correlation at K: {corr_right:.4f}")
print(f"innovation correlation at K/2: {corr_low:.4f}")
print(f"innovation correlation at 2K: {corr_high:.4f}")
print(f"bath temperature: {temperature:.2f} K")
print(f"temperature scatter: {temperature_sd:.2f} K")
print(f"assumed activation energy: {activation_eV:.2f} eV")
print(f"temperature rate noise: {temperature_noise:.5f} nm/min")
print(f"timing scatter: {timing_sd_s:.1f} s")
print(f"timing rate noise: {timing_noise:.5f} nm/min")
print(f"R increase from both: {100 * (R_extra / R - 1):.1f} %")
print(f"gain with both included: {K_extra:.5f}")
print(f"depletion trend: {trend:.4f} nm/min per run")
print(f"forecast error from trend: {trend_forecast_error:.5f} nm/min")
print(f"metrology delay: {delay} runs")
print(f"delayed forecast sd: {np.sqrt(delay_var):.5f} nm/min")
print(f"run interval: {run_interval:.0f} min")
print(f"variance of end-minus-mean rate in one etch / R: {100 * within_run_var / R:.3f} %")
print(f"rate spread after {bath_runs} runs: {bath_spread:.4f} nm/min")
print(f"R change if time follows rate: {100 * R_time_change:.2f} %")
print(f"reused wafer, updated sd at K: {np.sqrt(reused_var):.5f} nm/min")
print(f"reused wafer, best fixed gain: {reused_best.x:.4f}")
print(f"reused wafer, updated sd at best fixed gain: {np.sqrt(reused_best.fun):.5f} nm/min")
print("checks complete")
```

Output:

```
batch gain at q = 0.01: 0.09512
batch gain at q = 0.1: 0.27016
batch gain at q = 1: 0.61803
batch gain at q = 10: 0.91608
nominal rate: 3.000 nm/min
etch time: 5.0 min
thickness repeatability: 0.10 nm
drift sd per run: 0.0100 nm/min
reading noise sd: 0.02828 nm/min
Q: 1.000e-04 (nm/min)^2
R: 8.000e-04 (nm/min)^2
variance ratio q: 0.1250
steady gain K: 0.29654
variance contraction (1-K)^2: 0.4949
prior rate sd: 0.100 nm/min
gains, runs 1 to 4: 0.9259 0.5124 0.3893 0.3396
first run with gain within 1% for good: 8
example reading: 3.060 nm/min
example updated rate: 3.0178 nm/min
updated rate sd: 0.01540 nm/min
updated rate sd: 0.1540 angstrom/min
simulated updated sd: 0.01540 nm/min
forecast rate sd: 0.01836 nm/min
simulated forecast sd: 0.01835 nm/min
forecast depth sd: 0.0918 nm
depth sd, last reading only: 0.1500 nm
error factor, q guessed 4x high: 1.1245
error factor, q guessed 4x low: 1.1368
innovation correlation at K: -0.0016
innovation correlation at K/2: 0.1987
innovation correlation at 2K: -0.2307
bath temperature: 298.15 K
temperature scatter: 0.10 K
assumed activation energy: 0.30 eV
temperature rate noise: 0.01177 nm/min
timing scatter: 1.0 s
timing rate noise: 0.01000 nm/min
R increase from both: 29.8 %
gain with both included: 0.26588
depletion trend: -0.0020 nm/min per run
forecast error from trend: -0.00674 nm/min
metrology delay: 3 runs
delayed forecast sd: 0.02524 nm/min
run interval: 60 min
variance of end-minus-mean rate in one etch / R: 0.347 %
rate spread after 50 runs: 0.0707 nm/min
R change if time follows rate: 4.77 %
reused wafer, updated sd at K: 0.01180 nm/min
reused wafer, best fixed gain: 0.3538
reused wafer, updated sd at best fixed gain: 0.01151 nm/min
checks complete
```
